# Central-line recovery after selective inversion of a spin-3/2 nucleus: test program

```python
# Result under test: after selective inversion of the central line of a
# quadrupole-split spin 3/2 with magnetic relaxation,
#   M(t)/M0 = 1 - 2 f(t),  f = 0.1 exp(-t/T1) + 0.9 exp(-6 t/T1).
# M: central-line magnetization, M0: its equilibrium value, 1/T1 = 2 W,
# W = gamma^2 h^2 tau / (1 + omega^2 tau^2), gamma: gyromagnetic ratio,
# h: rms fluctuating field per transverse component, tau: correlation time,
# omega: Larmor angular frequency. Level order: m = 3/2, 1/2, -1/2, -3/2.
import numpy as np
from scipy.constants import h as planck, k as boltzmann
from scipy.linalg import expm
from scipy.optimize import brentq

m = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(15 / 4 - m[1:] * (m[1:] + 1)), 1)
Ix = (raising + raising.T) / 2
Iy = (raising - raising.T) / 2j
Iz = np.diag(m)
quad = (Iz @ Iz - 1.25 * np.eye(4)) / 2


def recovery(x):
    """Normalized deviation f as a function of x = t/T1."""
    return 0.1 * np.exp(-x) + 0.9 * np.exp(-6 * x)


def comm(a, b):
    return a @ b - b @ a


def central(p):
    return p[1] - p[2]


def generator(longitudinal):
    """Population generator, in units of W, from double commutators."""
    g = np.zeros((4, 4))
    for j in range(4):
        proj = np.zeros((4, 4))
        proj[j, j] = 1
        change = -comm(Ix, comm(Ix, proj)) - comm(Iy, comm(Iy, proj))
        change = change - longitudinal * comm(Iz, comm(Iz, proj))
        assert np.allclose(change, np.diag(np.diag(change)), atol=1e-12)
        g[:, j] = np.diag(change).real
    return g


# Spin algebra, transition rates, and relaxation modes
assert np.allclose(comm(Ix, Iy), 1j * Iz)
R = generator(0.0)
assert np.allclose(R, generator(5.0), atol=1e-12)
assert np.allclose(np.diag(R, 1), [3, 4, 3])
modes = np.array([[1, 1, 1, 1], [3, 1, -1, -3],
                  [1, -1, -1, 1], [1, -3, 3, -1]], float)
for vector, rate in zip(modes, [0, 2, 6, 12]):
    assert np.allclose(R @ vector, -rate * vector, atol=1e-12)
decay_rates = np.sort(np.abs(np.linalg.eigvalsh(R)))
start = np.array([0.0, 1.0, -1.0, 0.0])
coeff = np.linalg.solve(modes.T, start)
weights = coeff * (modes[:, 1] - modes[:, 2]) / central(start)
assert np.allclose(weights, [0, 0.1, 0, 0.9], atol=1e-12)

# Ideal selective inversion: W t = x/2 because 1/T1 = 2 W
xs = np.linspace(0, 4, 41)
numeric = np.array([central(expm(R * x / 2) @ start) / 2 for x in xs])
master_error = np.max(np.abs(numeric - recovery(xs)))
assert master_error < 1e-11
initial_slope = central(R @ start) / central(start) / 2
assert abs(initial_slope + 5.5) < 1e-12


def telegraph_error(omega, coupling=0.01):
    """Exact average over two random telegraph fields, with tau = 1."""
    flip = 0.5 * np.array([[-1.0, 1.0], [1.0, -1.0]])
    noise = np.kron(flip, np.eye(2)) + np.kron(np.eye(2), flip)
    big = np.kron(noise, np.eye(16)).astype(complex)
    signs = [(1, 1), (1, -1), (-1, 1), (-1, -1)]
    for n, (sx, sy) in enumerate(signs):
        ham = -omega * Iz + 0.01 * omega * quad
        ham = ham - coupling * (sx * Ix + sy * Iy)
        liou = -1j * (np.kron(ham, np.eye(4)) - np.kron(np.eye(4), ham.T))
        big[16 * n:16 * n + 16, 16 * n:16 * n + 16] += liou
    t1 = (1 + omega**2) / (2 * coupling**2)
    step = expm(big * 0.1 * t1)
    state = np.tile(np.diag(start).ravel() / 4, 4).astype(complex)
    worst = 0.0
    for n in range(1, 21):
        state = step @ state
        rho = state.reshape(4, 4, 4).sum(axis=0)
        value = central(np.diag(rho).real) / 2
        worst = max(worst, abs(value - recovery(0.1 * n)))
    return worst


noise_errors = [telegraph_error(w) for w in (1.0, 2.0)]
assert max(noise_errors) < 2e-3  # corrections of order tau/T1 remain

# Worked example: chosen model parameters
gamma_mhz = 10.0       # gamma/2pi, MHz/T
field = 10.0           # T
temperature = 300.0    # K
split = 1.0e6          # satellite offset, Hz
rf = 1.0e4             # rf amplitude gamma*B1/2pi, Hz
h_rms = 0.010          # T
tau = 1.0e-11          # s
gamma = 2 * np.pi * gamma_mhz * 1e6
larmor = gamma_mhz * 1e6 * field
omega_tau = 2 * np.pi * larmor * tau
W = (gamma * h_rms)**2 * tau / (1 + omega_tau**2)
T1 = 1 / (2 * W)

# Finite selective pulses in the rotating frame
omega_rf = 2 * np.pi * rf
ham_pulse = 2 * np.pi * split * quad + omega_rf * Ix
t_pi = np.pi / (2 * omega_rf)
U_inv = expm(-1j * ham_pulse * t_pi)
U_read = expm(-1j * ham_pulse * t_pi / 2)
after = np.diag(U_inv @ Iz @ U_inv.conj().T).real
differences = after[:-1] - after[1:]
assert np.allclose(differences, [2, -1, 2], atol=3e-3)


def signal(p):
    return (U_read @ np.diag(p) @ U_read.conj().T)[1, 2].imag


protocol = np.array([signal(m + expm(R * x / 2) @ (after - m)) / signal(m)
                     for x in xs])
protocol_error = np.max(np.abs(protocol - (1 - 2 * recovery(xs))))
assert protocol_error < 5e-3  # finite rf amplitude excites satellites weakly
assert t_pi < 1e-3 * T1

# Boltzmann-weighted rates at the temperature of the example
ratio = planck * larmor / (boltzmann * temperature)
ratio_q = planck * split / (boltzmann * temperature)
energy = -ratio * m + ratio_q * np.diag(quad)
B = np.zeros((4, 4))
for i in range(4):
    for j in range(4):
        if abs(i - j) == 1:
            B[i, j] = R[i, j] * np.exp((energy[j] - energy[i]) / 2)
B -= np.diag(B.sum(axis=0))
p_eq = np.exp(-energy)
p_eq /= p_eq.sum()
assert np.max(np.abs(B @ p_eq)) < 1e-13
dev = p_eq[[0, 2, 1, 3]] - p_eq
thermal = np.array([central(expm(B * x / 2) @ dev) / central(dev)
                    for x in xs])
thermal_error = np.max(np.abs(thermal - recovery(xs)))
assert thermal_error < 1e-4

# All three lines inverted
hard = np.array([central(expm(R * x / 2) @ (m[::-1] - m)) for x in xs])
assert np.allclose(hard / hard[0], np.exp(-xs), atol=1e-11)

# Long saturation of the central line, modelled as fast population exchange
# between m = +-1/2 alone. Coherent rf effects, such as three-quantum driving
# between m = +-3/2, are left out.
# The constant matrix removes the null vector and keeps the deviation sum zero.
mixing = np.zeros((4, 4))
mixing[1:3, 1:3] = [[-1, 1], [1, -1]]
drive = 1e6
steady = np.linalg.solve(R + drive * mixing + np.ones((4, 4)),
                         -drive * mixing @ m)
sat_total = m + steady
sat_differences = sat_total[:-1] - sat_total[1:]
assert np.allclose(sat_differences, [1, 0, 1], atol=1e-4)
sat_coeff = np.linalg.solve(modes.T, steady)
sat_weights = sat_coeff * (modes[:, 1] - modes[:, 2]) / central(steady)
assert np.allclose(sat_weights, [0, 0.4, 0, 0.6], atol=1e-4)

# Characteristic times, found from the master equation
x_zero = brentq(lambda x: central(m + expm(R * x / 2) @ (-start)), 0.01, 1)
assert abs(recovery(x_zero) - 0.5) < 1e-9
false_T1 = x_zero * T1 / np.log(2)
x_cross = np.log(weights[3] / weights[1]) / 5
assert abs(recovery(x_cross) - 0.2 * np.exp(-x_cross)) < 1e-12

print("Squared matrix elements of I-:", np.round(np.diag(R, 1), 6))
print("Mode decay rates / W:", np.round(decay_rates, 6))
print(f"Weights at rates 2W, 12W: {weights[1]:.4f}, {weights[3]:.4f}")
print(f"Initial slope of f, times T1: {initial_slope:.4f}")
print(f"gamma/2pi = {gamma_mhz:.1f} MHz/T, field = {field:.1f} T")
print(f"Larmor frequency = {larmor / 1e6:.1f} MHz")
print(f"Satellite offset = {split / 1e6:.1f} MHz")
print(f"rf amplitude = {rf / 1e3:.1f} kHz")
print(f"Temperature = {temperature:.0f} K")
print(f"h*nu/(k*T) = {ratio:.3e}")
print(f"rms field per component = {h_rms * 1e3:.1f} mT")
print(f"Correlation time = {tau * 1e12:.1f} ps")
print(f"omega*tau = {omega_tau:.5f}")
print(f"gamma*h_rms = {gamma * h_rms:.4e} rad/s")
print(f"W = {W:.4f} 1/s")
print(f"1/T1 = {1 / T1:.4f} 1/s")
print(f"T1 = {T1 * 1e3:.2f} ms")
print(f"Inversion pulse length = {t_pi * 1e6:.2f} us")
print("Differences after pulse (equilibrium 1, 1, 1):",
      np.round(differences, 4))
print("Recovery: t/T1, t in ms, f, M/M0 (master equation)")
for x in (0, 0.05, 0.1, 0.2, 0.5, 1, 2, 3):
    f_value = central(expm(R * x / 2) @ start) / 2
    print(f"  {x:4.2f} {x * T1 * 1e3:8.2f} {f_value:8.4f}"
          f" {1 - 2 * f_value:8.4f}")
print(f"Zero crossing: t/T1 = {x_zero:.4f}, t = {x_zero * T1 * 1e3:.2f} ms")
print(f"False T1 from zero crossing = {false_T1 * 1e3:.2f} ms")
print(f"True T1 / false T1 = {T1 / false_T1:.3f}")
print(f"Equal fast and slow terms: t/T1 = {x_cross:.4f}")
print(f"Same time = {x_cross * T1 * 1e3:.2f} ms")
print(f"f at that time = {recovery(x_cross):.4f}")
print("Differences under long saturation:",
      np.round(np.abs(sat_differences), 4))
print(f"Long-saturation weights: {sat_weights[1]:.4f}, {sat_weights[3]:.4f}")
print(f"Max error in f, master equation: {master_error:.1e}")
print(f"Max error in f, telegraph noise, omega*tau=1: {noise_errors[0]:.1e}")
print(f"Max error in f, telegraph noise, omega*tau=2: {noise_errors[1]:.1e}")
print(f"Max error in M/M0, relaxation-free rf pulses: {protocol_error:.1e}")
print(f"Max error in f, Boltzmann rates: {thermal_error:.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Squared matrix elements of I-: [3. 4. 3.]
Mode decay rates / W: [ 0.  2.  6. 12.]
Weights at rates 2W, 12W: 0.1000, 0.9000
Initial slope of f, times T1: -5.5000
gamma/2pi = 10.0 MHz/T, field = 10.0 T
Larmor frequency = 100.0 MHz
Satellite offset = 1.0 MHz
rf amplitude = 10.0 kHz
Temperature = 300 K
h*nu/(k*T) = 1.600e-05
rms field per component = 10.0 mT
Correlation time = 10.0 ps
omega*tau = 0.00628
gamma*h_rms = 6.2832e+05 rad/s
W = 3.9477 1/s
1/T1 = 7.8954 1/s
T1 = 126.66 ms
Inversion pulse length = 25.00 us
Differences after pulse (equilibrium 1, 1, 1): [ 1.9997 -0.9999  1.9997]
Recovery: t/T1, t in ms, f, M/M0 (master equation)
  0.00     0.00   1.0000  -1.0000
  0.05     6.33   0.7619  -0.5237
  0.10    12.67   0.5844  -0.1688
  0.20    25.33   0.3529   0.2941
  0.50    63.33   0.1055   0.7891
  1.00   126.66   0.0390   0.9220
  2.00   253.31   0.0135   0.9729
  3.00   379.97   0.0050   0.9900
Zero crossing: t/T1 = 0.1301, t = 16.48 ms
False T1 from zero crossing = 23.78 ms
True T1 / false T1 = 5.326
Equal fast and slow terms: t/T1 = 0.4394
Same time = 55.66 ms
f at that time = 0.1289
Differences under long saturation: [1. 0. 1.]
Long-saturation weights: 0.4000, 0.6000
Max error in f, master equation: 5.4e-15
Max error in f, telegraph noise, omega*tau=1: 4.1e-05
Max error in f, telegraph noise, omega*tau=2: 7.3e-05
Max error in M/M0, relaxation-free rf pulses: 1.2e-03
Max error in f, Boltzmann rates: 8.1e-09
ALL CHECKS PASSED
```
